# Gravity and the Stress Threshold of a Crystal-Melt Interface: a numerical check

```python
"""
Stress-driven instability of a crystal-melt interface under gravity.

Result under test: a flat interface between a deep isotropic elastic crystal
(below) and its lighter melt (above) becomes unstable to ripples when the
nonhydrostatic stress sigma0 = sigma_xx - sigma_zz exceeds sigma_c, with
    sigma_c^2 = E/(1-nu^2) * sqrt(gamma*drho*g),  k_c = sqrt(drho*g/gamma).
E: Young modulus, nu: Poisson ratio, gamma: interface energy,
drho: crystal density minus melt density, g: gravity, k: ripple wavenumber.
Strain along y and mean strain along x are fixed (plane-strain ripples).
The independent road solves elasticity on a rippled surface of finite slope,
integrates the energies, and searches for the lowest marginal stress.
"""
import numpy as np
from scipy.constants import g
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for copper at its melting point (SI)
E = 80e9
nu = 0.35
gamma = 0.20
rho_s = 8350.0
rho_l = 8000.0
latent = 2.05e5
T_melt = 1358.0
drho = rho_s - rho_l

# ---------- elastic field under a ripple, lengths in units of 1/k ----------
N_MODES = 6
SLOPE = 0.02
X = 2 * np.pi * np.arange(64) / 64
nodes, weights = np.polynomial.legendre.leggauss(60)
DEPTH = 12.5 * (nodes + 1)
DEPTH_W = 12.5 * weights


def stress_basis(x, z):
    """Stresses xx, zz, xz of Airy modes (a + b z) exp(n z) cos(n x)."""
    n = np.arange(1, N_MODES + 1)
    x, z = x[..., None], z[..., None]
    ec = np.exp(n * z) * np.cos(n * x)
    es = np.exp(n * z) * np.sin(n * x)
    xx = np.concatenate([n**2 * ec, (n**2 * z + 2 * n) * ec], axis=-1)
    zz = np.concatenate([-n**2 * ec, -n**2 * z * ec], axis=-1)
    xz = np.concatenate([n**2 * es, (n**2 * z + n) * es], axis=-1)
    return xx, zz, xz


def solve_ripple(slope, load=0.0):
    """Mode amplitudes for unit far stress; normal traction load*cos(x)."""
    h, dh = slope * np.cos(X), -slope * np.sin(X)
    xx, zz, xz = stress_basis(X, h)
    normal = load * np.cos(X)
    matrix = np.vstack([-dh[:, None] * xx + xz, -dh[:, None] * xz + zz])
    rhs = np.concatenate([dh - normal * dh, normal])
    coef = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - rhs))
    assert residual < 1e-8
    return coef


def energy_density(sxx, szz, sxz):
    """Plane-strain elastic energy density for stresses in pascal."""
    return (1 + nu) / (2 * E) * (sxx**2 + szz**2 + 2 * sxz**2
                                 - nu * (sxx + szz)**2)


def elastic_change(k, slope=SLOPE):
    """Energy change per area for a far stress of 1 Pa, by quadrature."""
    coef = solve_ripple(slope)
    xg = np.repeat(X[:, None], len(DEPTH), axis=1)
    zg = slope * np.cos(xg) - DEPTH[None, :]
    xx, zz, xz = stress_basis(xg, zg)
    w = energy_density(1 + xx @ coef, zz @ coef, xz @ coef)
    return np.mean((w - energy_density(1.0, 0.0, 0.0)) @ DEPTH_W) / k


def marginal_stress(k, restoring):
    """Stress at which the total energy change of a ripple vanishes."""
    height = SLOPE / k * np.cos(X)
    surface = gamma * np.mean(np.sqrt(1 + (SLOPE * np.sin(X))**2) - 1)
    level = 0.5 * restoring * np.mean(height**2)
    return np.sqrt((surface + level) / -elastic_change(k))


def lowest_threshold(restoring):
    res = minimize_scalar(lambda q: marginal_stress(np.exp(q), restoring),
                          bounds=(0.0, np.log(1e6)), method="bounded",
                          options={"xatol": 1e-7})
    return res.fun, np.exp(res.x)


def threshold_formula(restoring):
    return (np.sqrt(E / (1 - nu**2) * np.sqrt(gamma * restoring)),
            np.sqrt(restoring / gamma))


# ---------- test: surface stress concentration and energy release ----------
coef = solve_ripple(SLOPE)
ends = np.array([0.0, np.pi])
bxx, bzz, _ = stress_basis(ends, SLOPE * np.cos(ends))
hoop = 1 + (bxx + bzz) @ coef
concentration = (hoop[1] - hoop[0]) / (2 * SLOPE)
assert abs(concentration - 2) < 5e-3
release = elastic_change(100.0) * 100.0 * E / ((1 - nu**2) * SLOPE**2)
assert abs(release + 0.5) < 2e-3

# ---------- test: ripple weight leaves the stress difference unchanged -----
flat = solve_ripple(0.0, load=0.3)
fxx, fzz, _ = stress_basis(X, 0 * X)
assert np.max(np.abs(fzz @ flat)) > 0.29
assert np.max(np.abs((fxx - fzz) @ flat)) < 1e-9


# ---------- test: gravity cost of freezing, mass conserved -----------------
def column_energy(h1, h2):
    """Two half-area crystal columns under one melt pool of free level."""
    mass, f_s, f_l, p_top = 800.0, -10.0, 5.0, 1e5
    solid = 0.5 * (h1 + h2)
    top = (mass - drho * solid) / rho_l
    total = p_top * top
    for h in (h1, h2):
        total += 0.5 * (rho_s * f_s * h + rho_l * f_l * (top - h)
                        + g * (rho_s * h**2 + rho_l * (top**2 - h**2)) / 2)
    return total


ha, hb, dh = 0.03, 0.01, 1e-4
cost_a = (column_energy(ha + dh, hb) - column_energy(ha - dh, hb)) / dh
cost_b = (column_energy(ha, hb + dh) - column_energy(ha, hb - dh)) / dh
gravity_slope = (cost_a - cost_b) / (ha - hb)
assert abs(gravity_slope / (drho * g) - 1) < 1e-4


# ---------- test: thermal cost of freezing, unequal heat capacities --------
def solid_minus_liquid(T, dc=50.0):
    enthalpy = latent + dc * (T - T_melt)
    entropy = latent / T_melt + dc * np.log(T / T_melt)
    return T * entropy - enthalpy


thermal_slope = (solid_minus_liquid(T_melt + 0.1)
                 - solid_minus_liquid(T_melt - 0.1)) / 0.2
assert abs(thermal_slope * T_melt / latent - 1) < 1e-5

# ---------- test: threshold and critical wavenumber ------------------------
stiff = drho * g
sigma_c, k_c = threshold_formula(stiff)
sigma_num, k_num = lowest_threshold(stiff)
assert abs(sigma_num / sigma_c - 1) < 1e-3
assert abs(k_num / k_c - 1) < 2e-3
side = {}
for ratio in (0.5, 2.0):
    k = ratio * k_c
    side[ratio] = marginal_stress(k, stiff)
    curve = np.sqrt(E * (gamma * k + stiff / k) / (2 * (1 - nu**2)))
    assert abs(side[ratio] / curve - 1) < 1e-3

# ---------- test: unstable band above threshold ----------------------------
over = 1.2
s = over**2
band = (s - np.sqrt(s**2 - 1), s + np.sqrt(s**2 - 1))


def excess(ka):
    return marginal_stress(ka * k_c, stiff) - over * sigma_c


band_num = (brentq(excess, 0.05, 1.0), brentq(excess, 1.0, 20.0))
assert np.allclose(band_num, band, rtol=3e-3)

# ---------- neglected effects ----------------------------------------------
gradient_equal = stiff * T_melt / (rho_s * latent)
gradient = 100.0
stiff_hot = stiff + rho_s * latent * gradient / T_melt
sigma_hot, k_hot = threshold_formula(stiff_hot)
sigma_hot_num, k_hot_num = lowest_threshold(stiff_hot)
assert abs(sigma_hot_num / sigma_hot - 1) < 1e-3
assert abs(k_hot_num / k_hot - 1) < 2e-3

flow_shear = 0.5e6   # rough plastic shear stress of a soft copper crystal
max_shear = sigma_c / 2
c11, c12, c44 = 170e9, 120e9, 75e9   # rough room-temperature constants
C = np.diag([c11 - c12] * 3 + [c44] * 3)
C[:3, :3] += c12
S = np.linalg.inv(C)


def directional_modulus(direction):
    n = np.array(direction) / np.linalg.norm(direction)
    load = np.array([n[0]**2, n[1]**2, n[2]**2,
                     n[1] * n[2], n[0] * n[2], n[0] * n[1]])
    return 1 / (load @ S @ load)


E100 = directional_modulus([1, 0, 0])
E111 = directional_modulus([1, 1, 1])
dropped = sigma_c / E * rho_s / drho
target = 3e3
E_soft = target**2 * (1 - nu**2) / np.sqrt(gamma * stiff)

# ---------- output ---------------------------------------------------------
print("INPUTS (rough values, copper at melting)")
print(f"Young modulus E = {E/1e9:.0f} GPa")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"interface energy gamma = {gamma:.2f} J/m^2")
print(f"crystal density = {rho_s:.0f} kg/m^3")
print(f"melt density = {rho_l:.0f} kg/m^3")
print(f"density difference = {drho:.0f} kg/m^3")
print(f"latent heat = {latent/1e3:.0f} kJ/kg")
print(f"melting temperature = {T_melt:.0f} K")
print(f"gravity g = {g:.5f} m/s^2")
print("CHECKS OF THE STEPS")
print(f"ripple slope k*h0 used = {SLOPE:.2f}")
print(f"stress concentration factor (theory 2) = {concentration:.4f}")
print(f"scaled elastic energy (theory -1/2) = {release:.5f}")
print(f"gravity cost slope, columns = {gravity_slope:.1f} J/m^4")
print(f"drho*g = {stiff:.1f} J/m^4")
print("THRESHOLD")
print(f"plane-strain modulus E/(1-nu^2) = {E/(1-nu**2)/1e9:.2f} GPa")
print(f"sqrt(gamma*drho*g) = {np.sqrt(gamma*stiff):.2f} Pa")
print(f"capillary length a = {1e3/k_c:.2f} mm")
print(f"critical wavenumber, formula = {k_c:.2f} 1/m")
print(f"critical wavenumber, energy search = {k_num:.2f} 1/m")
print(f"critical wavelength = {2e3*np.pi/k_c:.1f} mm")
print(f"threshold stress, formula = {sigma_c/1e6:.4f} MPa")
print(f"threshold stress, energy search = {sigma_num/1e6:.4f} MPa")
print(f"threshold stress, converted = {sigma_c/1e3:.0f} kPa")
print(f"marginal stress at k_c/2 = {side[0.5]/1e6:.3f} MPa")
print(f"marginal stress at 2 k_c = {side[2.0]/1e6:.3f} MPa")
print(f"band at {over:.1f} sigma_c, formula: ka = {band[0]:.3f} to {band[1]:.3f}")
print(f"band, energy search: ka = {band_num[0]:.3f} to {band_num[1]:.3f}")
print(f"modulus giving {target/1e3:.0f} kPa, rest equal = {E_soft/1e6:.3f} MPa")
print("NEGLECTED EFFECTS")
print(f"gradient equal to gravity = {gradient_equal*1e3:.2f} mK/m")
print(f"sample gradient = {gradient/1e3:.1f} K/mm")
print(f"restoring ratio S/(drho*g) = {stiff_hot/stiff:.3e}")
print(f"threshold with sample gradient = {sigma_hot/1e6:.1f} MPa")
print(f"wavelength with sample gradient = {2e3*np.pi/k_hot:.3f} mm")
print(f"largest shear stress at threshold = {max_shear/1e6:.2f} MPa")
print(f"rough plastic shear stress = {flow_shear/1e6:.1f} MPa")
print(f"ratio of these shear stresses = {max_shear/flow_shear:.2f}")
print(f"rough C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"modulus along [100] = {E100/1e9:.1f} GPa")
print(f"modulus along [111] = {E111/1e9:.1f} GPa")
print(f"square root of modulus ratio E111/E100 = {np.sqrt(E111/E100):.2f}")
print(f"elastic strain scale sigma_c/E = {sigma_c/E:.2e}")
print(f"rough scale of dropped terms (sigma_c/E)(rho_s/drho) = {dropped:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough values, copper at melting)
Young modulus E = 80 GPa
Poisson ratio nu = 0.35
interface energy gamma = 0.20 J/m^2
crystal density = 8350 kg/m^3
melt density = 8000 kg/m^3
density difference = 350 kg/m^3
latent heat = 205 kJ/kg
melting temperature = 1358 K
gravity g = 9.80665 m/s^2
CHECKS OF THE STEPS
ripple slope k*h0 used = 0.02
stress concentration factor (theory 2) = 1.9994
scaled elastic energy (theory -1/2) = -0.49985
gravity cost slope, columns = 3432.3 J/m^4
drho*g = 3432.3 J/m^4
THRESHOLD
plane-strain modulus E/(1-nu^2) = 91.17 GPa
sqrt(gamma*drho*g) = 26.20 Pa
capillary length a = 7.63 mm
critical wavenumber, formula = 131.00 1/m
critical wavenumber, energy search = 131.01 1/m
critical wavelength = 48.0 mm
threshold stress, formula = 1.5455 MPa
threshold stress, energy search = 1.5457 MPa
threshold stress, converted = 1546 kPa
marginal stress at k_c/2 = 1.728 MPa
marginal stress at 2 k_c = 1.728 MPa
band at 1.2 sigma_c, formula: ka = 0.404 to 2.476
band, energy search: ka = 0.404 to 2.475
modulus giving 3 kPa, rest equal = 0.301 MPa
NEGLECTED EFFECTS
gradient equal to gravity = 2.72 mK/m
sample gradient = 0.1 K/mm
restoring ratio S/(drho*g) = 3.673e+04
threshold with sample gradient = 21.4 MPa
wavelength with sample gradient = 0.250 mm
largest shear stress at threshold = 0.77 MPa
rough plastic shear stress = 0.5 MPa
ratio of these shear stresses = 1.55
rough C11, C12, C44 = 170, 120, 75 GPa
modulus along [100] = 70.7 GPa
modulus along [111] = 190.2 GPa
square root of modulus ratio E111/E100 = 1.64
elastic strain scale sigma_c/E = 1.93e-05
rough scale of dropped terms (sigma_c/E)(rho_s/drho) = 4.6e-04
ALL CHECKS PASSED
```
